# Nodal curvature and fixed-node error in carbon and silicon triplets: verification in Python

```python
# Result under test: the Hartree-Fock node of an sp triplet, z1 f(r1) = z2 f(r2)
# with f = R_p/(r R_s), is curved only through f' and f''. Carbon has a more curved
# node and a larger fixed-node error than silicon, but curvature alone does not
# set the error, which is the energy gained when node-moving functions are
# admitted beside the node-keeping ones D*g. The errors printed here are estimates
# in a small basis with smooth g, uncertain by about 0.1 millihartree in carbon.
# The sixth radial factor only fills a gap between the other widths, so close
# results with five and six factors do not show convergence.
# Symbols: s, p = radial orbitals (times r); D = HF determinant; g = symmetric
# factor; kappa = Frobenius norm of the nodal shape operator; ell = rms radius.
# Hartree atomic units. Cores: ccECP, kept nonlocal. Two valence electrons, M = 0.
from functools import lru_cache
from math import factorial, pi, sqrt
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.special import eval_legendre, lpmv, roots_jacobi
from scipy.constants import physical_constants
from pyscf import ao2mo, gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def lobatto(n, box):
    """Lobatto points, weights and derivative matrix on [0, box]."""
    x = np.concatenate(([-1.0], roots_jacobi(n - 2, 1, 1)[0], [1.0]))
    leg = eval_legendre(n - 1, x)
    w = 2 / (n * (n - 1) * leg**2)
    dx = x[:, None] - x[None, :] + np.eye(n)
    d = leg[:, None] / leg[None, :] / dx
    np.fill_diagonal(d, 0.0)
    d[0, 0], d[-1, -1] = -n * (n - 1) / 4, n * (n - 1) / 4
    return box * (x + 1) / 2, w * box / 2, d * 2 / box


def core_potential(ecp, charge, l, r):
    """Valence potential felt by angular momentum l."""
    v = -charge / r
    for channel, powers in ecp[1]:
        if channel == -1 or channel == l:
            for n, terms in enumerate(powers):
                for term in terms:
                    v = v + term[1] * r**(n - 2) * np.exp(-term[0] * r**2)
    return v


def hartree_fock(ecp, box, n=60, coupling=1.0, p_height=0.0, p_range=1.0):
    """Radial HF for the sp triplet; p_height adds a Gaussian seen by l=1 only."""
    r_all, w_all, d = lobatto(n, box)
    r, w = r_all[1:-1], w_all[1:-1]
    root = np.sqrt(np.outer(w, w))
    lap = ((d.T * w_all) @ d)[1:-1, 1:-1] / root
    h = []
    for l in range(5):
        v = core_potential(ecp, 4.0, l, r) + l * (l + 1) / (2 * r**2)
        if l == 1:
            v = v + p_height * np.exp(-(r / p_range)**2)
        h.append(lap / 2 + np.diag(v))
    rr = np.outer(r, r)
    mult = [(2 * k + 1) * np.linalg.inv(lap + np.diag(k * (k + 1) / r**2)) / (rr * root)
            + rr**k / box**(2 * k + 1) for k in range(9)]
    s, p = eigh(h[0])[1][:, 0], eigh(h[1])[1][:, 0]
    old = 0.0
    for _ in range(200):
        def fock(l, other):
            return h[l] + coupling * (np.diag(mult[0] @ other**2)
                                      - mult[1] * np.outer(other, other) / 3)
        s = eigh(fock(0, p))[1][:, 0]
        p = eigh(fock(1, s))[1][:, 0]
        sp = s * p
        energy = (s @ h[0] @ s + p @ h[1] @ p
                  + coupling * (s**2 @ mult[0] @ p**2 - sp @ mult[1] @ sp / 3))
        if abs(energy - old) < 1e-12:
            break
        old = energy
    assert abs(energy - old) < 1e-9
    s, p = s * np.sign(s.sum()), p * np.sign(p.sum())
    rs, rp = sqrt(s**2 @ r**2), sqrt(p**2 @ r**2)
    return SimpleNamespace(r=r, w=w, d=d, h=h, mult=mult, s=s, p=p, energy=energy,
                           coupling=coupling, rs=rs, rp=rp, r_all=r_all, w_all=w_all,
                           ell=sqrt((rs**2 + rp**2) / 2))


# ---------------------------------------------------------------- curvature
def one_electron_terms(t, r, f, df, ddf):
    """Gradient and Hessian invariants of z*f(r) at the point where z*f = t."""
    c = t / (r * f)
    sn = np.sqrt(np.maximum(0.0, 1 - c**2))
    g0, g1 = c * (f + r * df), -sn * f
    hrr, hrt, htt = c * (2 * df + r * ddf), -sn * df, c * df
    a0, a1 = hrr * g0 + hrt * g1, hrt * g0 + htt * g1
    return (g0**2 + g1**2, hrr**2 + 2 * hrt**2 + 2 * htt**2,
            g0 * a0 + g1 * a1, a0**2 + a1**2)


def kappa_squared(t1, t2, first, second):
    ga, tra, qa, sa = one_electron_terms(t1, *first)
    gb, trb, qb, sb = one_electron_terms(t2, *second)
    g = ga + gb
    return (tra + trb - 2 * (sa + sb) / g + ((qb - qa) / g)**2) / g, g


def nodal_curvature(hf):
    """rms kappa (weight |grad D|^2), dlnf/dlnr at ell, share of inner pairs."""
    def derivatives(coef):
        u = np.concatenate(([0.0], coef / np.sqrt(hf.w), [0.0]))
        du = hf.d @ u
        return u[1:-1], du[1:-1], (hf.d @ du)[1:-1]
    us, ds, dds = derivatives(hf.s)
    up, dp, ddp = derivatives(hf.p)
    keep = (us > 1e-5) & (up > 1e-5)
    r, w = hf.r[keep], hf.w[keep]
    us, ds, dds, up, dp, ddp = [a[keep] for a in (us, ds, dds, up, dp, ddp)]
    f = up / (r * us)
    slope = dp / up - 1 / r - ds / us
    bend = ddp / up - (dp / up)**2 + 1 / r**2 - dds / us + (ds / us)**2
    data = (r, f, f * slope, f * (bend + slope**2))
    first = [a[:, None, None] for a in data]
    second = [a[None, :, None] for a in data]
    big_f = r * f
    tmax = np.minimum(big_f[:, None], big_f[None, :])[:, :, None]
    x, wx = np.polynomial.legendre.leggauss(8)
    x, wx = (x + 1) / 2, wx / 2
    k2, g = kappa_squared(tmax * x, tmax * x, first, second)
    one = w * us**2 / big_f
    weight = one[:, None, None] * one[None, :, None] * tmax * wx * g**1.5
    part = (weight * k2).sum(axis=2)
    inner = np.minimum(r[:, None], r[None, :]) < hf.ell / 2
    return (sqrt(part.sum() / weight.sum()), np.interp(hf.ell, r, r * slope),
            part[inner].sum() / part.sum())


def stretch_p(hf, factor):
    """Copy of hf with p(r) replaced by p(r/factor), factor > 1, s unchanged."""
    bary = (-1.0)**np.arange(len(hf.r_all)) * np.sqrt(hf.w_all)
    u = np.concatenate(([0.0], hf.p / np.sqrt(hf.w), [0.0]))
    terms = bary / (hf.r[:, None] / factor - hf.r_all)
    p = (terms @ u) / terms.sum(axis=1) * np.sqrt(hf.w)
    p = p / np.linalg.norm(p)
    rp = sqrt(p**2 @ hf.r**2)
    new = dict(vars(hf), p=p, rp=rp, ell=sqrt((hf.rs**2 + rp**2) / 2))
    return SimpleNamespace(**new)


def numerical_kappa(func, x0, step=1e-3):
    """Shape-operator norm from finite differences of the unit normal."""
    def normal(x):
        g = np.array([func(x + e) - func(x - e) for e in step * np.eye(6)])
        return g / np.linalg.norm(g)
    n0 = normal(x0)
    jac = np.array([(normal(x0 + e) - normal(x0 - e)) / (2 * step)
                    for e in step * np.eye(6)]).T
    return np.linalg.norm(jac @ (np.eye(6) - np.outer(n0, n0)))


# ------------------------------------------------------- fixed-node energies
XG, WG = np.polynomial.legendre.leggauss(24)
WIDTHS = np.array([0.0, 0.15, 0.6, 2.4, 9.6, 0.3])    # in units of 1/ell^2


def theta(l, m):
    if m < 0:
        return (-1)**m * theta(l, -m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    return norm * lpmv(m, l, XG)


@lru_cache(maxsize=None)
def angular(k, l, m, l2, m2):
    if abs(m - m2) > k or k < abs(l - l2) or k > l + l2 or (k + l + l2) % 2:
        return 0.0
    return (sqrt(4 * pi / (2 * k + 1)) * 2 * pi
            * float(np.sum(WG * theta(l, m) * theta(k, m - m2) * theta(l2, m2))))


def pair_matrices(hf, lmax, nrad):
    """H and S over determinants A(s a, p b); a, b = radial factor * Y_lm."""
    r = hf.r
    rad = [[(r / hf.ell)**l * np.exp(-b * (r / hf.ell)**2) for b in WIDTHS[:nrad]]
           for l in range(lmax + 1)]
    labels = [(i, l, j, k, m) for l in range(lmax + 1) for k in range(lmax + 1)
              if (l + k) % 2 == 0 for m in range(min(l, k) + 1)
              for i in range(nrad) for j in range(nrad)]
    chans = [(a, b, m) for a in range(lmax + 2) for b in range(lmax + 2)
             if (a + b) % 2 for m in range(-min(a, b), min(a, b) + 1)]
    index = {c: i for i, c in enumerate(chans)}
    nb, ng = len(labels), len(r)
    psi = np.zeros((len(chans), nb, ng, ng))
    for b, (i, l, j, k, m) in enumerate(labels):
        block = np.outer(hf.s * rad[l][i], hf.p * rad[k][j])
        for mu in {m, -m}:
            for k2 in (k - 1, k + 1):
                if k2 < abs(mu) or (l, k2, mu) not in index:
                    continue
                top = max(k, k2)
                amp = sqrt((top**2 - mu**2) / (4 * top**2 - 1))
                psi[index[l, k2, mu], b] += amp * block
                psi[index[k2, l, -mu], b] -= amp * block.T
    ham, ovl = np.zeros((nb, nb)), np.zeros((nb, nb))
    for c, (l1, l2, m) in enumerate(chans):
        if l1 % 2 or m < 0:
            continue                      # other half follows from symmetry
        weight = 2.0 if m == 0 else 4.0
        x = psi[c]
        hx = np.matmul(hf.h[l1], x) + np.matmul(x, hf.h[l2])
        for c2, (q1, q2, m2) in enumerate(chans):
            pot, found = 0.0, False
            for k in range(2 * lmax + 3):
                a = angular(k, l1, m, q1, m2) * angular(k, q2, -m2, l2, -m)
                if abs(a) > 1e-13:
                    pot, found = pot + a * hf.mult[k], True
            if found and hf.coupling:
                hx += (hf.coupling * pot) * psi[c2]
        flat = x.reshape(nb, -1)
        ham += weight * flat @ hx.reshape(nb, -1).T
        ovl += weight * flat @ flat.T
    return labels, (ham + ham.T) / 2, ovl


def lowest(ham, ovl):
    d = 1 / np.sqrt(np.diag(ovl))
    e, v = eigh(ovl * np.outer(d, d))
    x = d[:, None] * v[:, e > 1e-9] / np.sqrt(e[e > 1e-9])
    return eigh(x.T @ ham @ x, eigvals_only=True)[0]


def node_energies(matrices, lmax, nrad):
    """(energy with the HF node kept, energy with the node free)."""
    labels, ham, ovl = matrices
    pick = [b for b, (i, l, j, k, m) in enumerate(labels)
            if max(l, k) <= lmax and max(i, j) < nrad]
    pos = {labels[b]: n for n, b in enumerate(pick)}
    h, o = ham[np.ix_(pick, pick)], ovl[np.ix_(pick, pick)]
    columns = []
    for (i, l, j, k, m), n in pos.items():
        partner = pos[(j, k, i, l, m)]
        if n <= partner:
            col = np.zeros(len(pick))
            col[n] += 1
            col[partner] += 1
            columns.append(col)
    t = np.array(columns).T
    return lowest(t.T @ h @ t, t.T @ o @ t), lowest(h, o)


# --------------------------------------------------- Gaussian-basis reference
def gaussian_molecule(symbol, ecp, counts, start, ratio):
    basis = [[l, [start * ratio**i, 1.0]] for l, n in enumerate(counts) for i in range(n)]
    return gto.M(atom=symbol + " 0 0 0", charge=2, spin=2, basis={symbol: basis},
                 ecp={symbol: ecp}, verbose=0)


def gaussian_reference(symbol, ecp, ell):
    mol = gaussian_molecule(symbol, ecp, (10, 10), 0.2 / ell**2, 2.2)
    mf = scf.ROHF(mol)
    mf.init_guess = "1e"
    e_hf = mf.kernel()
    assert mf.converged
    mol = gaussian_molecule(symbol, ecp, (7, 7, 4, 2), 0.2 / ell**2, 2.4)
    e, v = eigh(mol.intor("int1e_ovlp"))
    x = v[:, e > 1e-7] / np.sqrt(e[e > 1e-7])
    n = x.shape[1]
    h = x.T @ scf.hf.get_hcore(mol) @ x
    eri_ao = mol.intor("int2e", aosym="s8")         # held in memory, no disk file
    eri = ao2mo.restore(1, ao2mo.kernel(eri_ao, x), n)
    i, j = np.triu_indices(n, 1)
    a, b, one = i[:, None], j[:, None], np.eye(n)
    ham = eri[a, i, b, j] - eri[a, j, b, i]
    ham += h[a, i] * one[b, j] + h[b, j] * one[a, i]
    ham -= h[a, j] * one[b, i] + h[b, i] * one[a, j]
    energies, vec = eigh(ham, subset_by_index=[0, 5])

    def values(r1, r2, states):
        ao = mol.eval_gto("GTOval_sph", np.array([r1, r2])) @ x
        return (ao[0, i] * ao[1, j] - ao[0, j] * ao[1, i]) @ vec[:, states]
    r1, r2 = np.array([0.9, 0.2, 0.4]), np.array([-0.3, 0.8, 0.1])
    cosines = []
    for states in (slice(0, 3), slice(3, 6)):
        u = values(r1, r2, states)
        v2 = values(0.7 * r1 + 0.5 * r2, -0.2 * r1 + 1.3 * r2, states)
        cosines.append(abs(u @ v2) / np.linalg.norm(u) / np.linalg.norm(v2))
    return e_hf, energies[0], cosines


# Curvature formula against finite differences, on a Gaussian model f
gam, t0, ra, rb = 0.3, 0.3, 1.1, 0.7


def model(r):
    f = np.exp(-gam * r**2)
    return r, f, -2 * gam * r * f, (4 * gam**2 * r**2 - 2 * gam) * f


def place(r, phi):
    c = t0 / (r * np.exp(-gam * r**2))
    sn = sqrt(1 - c * c)
    return [r * sn * np.cos(phi), r * sn * np.sin(phi), r * c]


def sp_node(x):
    return x[5] * np.exp(-gam * x[3:] @ x[3:]) - x[2] * np.exp(-gam * x[:3] @ x[:3])


k_formula = sqrt(kappa_squared(t0, t0, model(ra), model(rb))[0])
k_numeric = numerical_kappa(sp_node, np.array(place(ra, 0.0) + place(rb, 0.8)))
assert abs(k_formula / k_numeric - 1) < 1e-4
xpp = np.array([0.6, 0.3, 0.5, 1.0, 0.5, -0.4])       # (r1 x r2)_z = 0 here
kpp_numeric = numerical_kappa(lambda x: x[0] * x[4] - x[1] * x[3], xpp)
kpp_formula = sqrt(2 / (xpp[0]**2 + xpp[1]**2 + xpp[3]**2 + xpp[4]**2))
assert abs(kpp_formula / kpp_numeric - 1) < 1e-4
print(f"model sp node: kappa formula {k_formula:.6f}, numeric {k_numeric:.6f} 1/bohr")
print(f"p2 node: kappa formula {kpp_formula:.6f}, numeric {kpp_numeric:.6f} 1/bohr")

# Nodal average against random points in a thin layer around the node; s = exp(-r^2/2)
ra_all, wa_all, da = lobatto(120, 11.0)
rm, wm = ra_all[1:-1], wa_all[1:-1]
s_model = np.sqrt(wm) * rm * np.exp(-rm**2 / 2)
fake = SimpleNamespace(r=rm, w=wm, d=da, s=s_model, p=s_model * rm * model(rm)[1], ell=1.0)
k_average = nodal_curvature(fake)[0]
points = np.random.default_rng(7).normal(0.0, sqrt(0.5), (1000000, 2, 3))
radius = np.linalg.norm(points, axis=2)
height = points[:, :, 2] * np.exp(-gam * radius**2)
near = abs(height[:, 1] - height[:, 0]) < 0.03
radius, height = radius[near], height[near]
k2_mc, g_mc = kappa_squared(height[:, 0], height[:, 1], model(radius[:, 0]), model(radius[:, 1]))
k_sampled = sqrt((g_mc**1.5 * k2_mc).sum() / (g_mc**1.5).sum())
print(f"model nodal average of kappa: integral {k_average:.4f}, sampled {k_sampled:.4f} 1/bohr")
assert abs(k_average / k_sampled - 1) < 0.03          # sampling noise, layer width

# The two pseudo-ions
result = {}
ecps = {sym: gto.basis.load_ecp("ccecp", sym) for sym in ("C", "Si")}
boxes = {"C": 11.0, "Si": 16.0}
for sym in ("C", "Si"):
    hf = hartree_fock(ecps[sym], boxes[sym])
    fine = hartree_fock(ecps[sym], boxes[sym], n=120)
    kap, slope, inner = nodal_curvature(fine)
    mats = pair_matrices(hf, 2, 6)
    e_fn, e_free = node_energies(mats, 2, 6)
    fn5, free5 = node_energies(mats, 2, 5)
    mats = pair_matrices(hartree_fock(ecps[sym], boxes[sym], n=48), 3, 4)
    fn_l2, free_l2 = node_energies(mats, 2, 4)
    fn_l3, free_l3 = node_energies(mats, 3, 4)
    del mats
    g_hf, g_ci, cosines = gaussian_reference(sym, ecps[sym], hf.ell)
    err = e_fn - e_free
    print(f"--- {sym}2+ sp triplet, ccECP")
    print(f"rms radius s {hf.rs:.4f}, p {hf.rp:.4f}, ell {hf.ell:.4f} bohr; p/s {hf.rp / hf.rs:.4f}")
    print(f"dlnf/dlnr at r=ell {slope:.4f}")
    print(f"kappa {kap:.4f} 1/bohr; kappa*ell {kap * hf.ell:.4f}")
    print(f"share of kappa^2 with an electron inside ell/2: {inner:.3f}")
    print(f"HF energy radial {fine.energy:.6f}, Gaussian {g_hf:.6f} hartree")
    print(f"free-node energy {e_free:.6f}, Gaussian full CI {g_ci:.6f} hartree")
    print(f"HF-node energy {e_fn:.6f} hartree")
    print(f"correlation energy {1e3 * (hf.energy - e_free):.4f} millihartree")
    print(f"fixed-node error {1e6 * err:.1f} microhartree = {1e3 * err * HARTREE_EV:.2f} meV")
    print(f"  same, 5 radial factors: {1e6 * (fn5 - free5):.1f} microhartree")
    print(f"  4 radial factors: l<=2 {1e6 * (fn_l2 - free_l2):.1f}, "
          f"l<=3 {1e6 * (fn_l3 - free_l3):.1f} microhartree")
    print(f"error / correlation energy {100 * err / (hf.energy - e_free):.2f} %")
    print(f"full-CI node test, |cos|: sp {cosines[0]:.6f}, p2 {cosines[1]:.9f}")
    assert abs(hf.energy - fine.energy) < 5e-5      # radial grid
    assert abs(fine.energy - g_hf) < 1e-4           # finite Gaussian basis
    assert abs(e_free - g_ci) < 1e-3                # two different finite bases
    assert e_free - 1e-8 <= e_fn <= hf.energy + 1e-8
    if sym == "C":
        assert cosines[1] > 1 - 1e-6 and cosines[0] < 0.9999
    result[sym] = SimpleNamespace(kap=kap, kl=kap * hf.ell, err=err,
                                  ratio=hf.rp / hf.rs, fine=fine)

c, si = result["C"], result["Si"]
print("--- carbon over silicon")
print(f"kappa ratio {c.kap / si.kap:.3f}; kappa*ell ratio {c.kl / si.kl:.3f}")
print(f"fixed-node error ratio {c.err / si.err:.3f}")
assert c.kap > si.kap and c.kl > si.kl and c.err > si.err

print("--- controlled changes")
factor = si.ratio / c.ratio
wide = stretch_p(c.fine, factor)
k_wide = nodal_curvature(wide)[0]
print(f"C, p stretched x{factor:.4f} at fixed s: p/s {wide.rp / wide.rs:.4f}, "
      f"kappa {k_wide:.4f} 1/bohr, kappa*ell {k_wide * wide.ell:.4f}")
assert abs(wide.rp / wide.rs / si.ratio - 1) < 1e-3


def variant(sym, **change):
    """kappa, kappa*ell, fixed-node error, p/s ratio and inner share."""
    hf = hartree_fock(ecps[sym], boxes[sym], **change)
    kap, _, inner = nodal_curvature(hartree_fock(ecps[sym], boxes[sym], n=120, **change))
    e_fn, e_free = node_energies(pair_matrices(hf, 2, 6), 2, 6)
    return kap, kap * hf.ell, e_fn - e_free, hf.rp / hf.rs, inner


# Curved but exact: no interaction, no error
k0, _, err0, _, _ = variant("C", coupling=0.0)
print(f"C, no repulsion: kappa {k0:.4f} 1/bohr, error {1e6 * err0:.4f} microhartree")
assert k0 > 0.05 and abs(err0) < 1e-6

# A Gaussian term seen by p only: repulsive in carbon, attractive in silicon
changes = {}
for sym, height, reach in (("C", 1.0, 1.0), ("Si", -0.5, 1.5)):
    k, kl, e, ratio, inner = variant(sym, p_height=height, p_range=reach)
    changes[sym] = (k, e)
    print(f"{sym}, p-only term {height:.1f} hartree, range {reach:.1f} bohr: p/s {ratio:.4f}")
    print(f"  kappa {k:.4f} 1/bohr, kappa*ell {kl:.4f}, inner share {inner:.3f}")
    print(f"  error {1e6 * e:.1f} microhartree (unchanged ion {1e6 * result[sym].err:.1f})")
# carbon: kappa averaged over the whole node goes up, the error does not follow;
# the rise comes from inner pairs, the part from pairs outside ell/2 falls
assert changes["C"][0] > c.kap
assert changes["C"][1] / c.err < changes["C"][0] / c.kap

# Core potential compressed by lam, which also raises the core charge to 4*lam:
# H = lam^2 (h + V_ee/lam) in scaled lengths
scaled = {}
for lam in (2, 4):
    k, _, e, _, _ = variant("C", coupling=1.0 / lam)
    scaled[lam] = (lam * k, lam**2 * e)
    print(f"C compressed x{lam}: kappa {lam * k:.4f} 1/bohr, error {1e6 * lam**2 * e:.1f} microhartree")
assert scaled[4][0] / scaled[2][0] > 1.6
assert 0.6 < scaled[4][1] / scaled[2][1] < 1.6
print("tests ok")
```

Printed output:

```
model sp node: kappa formula 0.705229, numeric 0.705228 1/bohr
p2 node: kappa formula 1.084652, numeric 1.084652 1/bohr
model nodal average of kappa: integral 0.7466, sampled 0.7495 1/bohr
--- C2+ sp triplet, ccECP
rms radius s 1.4789, p 1.4383, ell 1.4587 bohr; p/s 0.9726
dlnf/dlnr at r=ell -0.9769
kappa 2.1175 1/bohr; kappa*ell 3.0888
share of kappa^2 with an electron inside ell/2: 0.908
HF energy radial -3.861495, Gaussian -3.861488 hartree
free-node energy -3.869065, Gaussian full CI -3.868487 hartree
HF-node energy -3.868309 hartree
correlation energy 7.5704 millihartree
fixed-node error 756.2 microhartree = 20.58 meV
  same, 5 radial factors: 754.9 microhartree
  4 radial factors: l<=2 545.8, l<=3 535.9 microhartree
error / correlation energy 9.99 %
full-CI node test, |cos|: sp 0.879325, p2 1.000000000
--- Si2+ sp triplet, ccECP
rms radius s 2.0901, p 2.3714, ell 2.2352 bohr; p/s 1.1346
dlnf/dlnr at r=ell -0.4476
kappa 0.9744 1/bohr; kappa*ell 2.1780
share of kappa^2 with an electron inside ell/2: 0.852
HF energy radial -2.617099, Gaussian -2.617016 hartree
free-node energy -2.625345, Gaussian full CI -2.624891 hartree
HF-node energy -2.625175 hartree
correlation energy 8.2467 millihartree
fixed-node error 170.8 microhartree = 4.65 meV
  same, 5 radial factors: 171.8 microhartree
  4 radial factors: l<=2 264.7, l<=3 289.7 microhartree
error / correlation energy 2.07 %
full-CI node test, |cos|: sp 0.920761, p2 1.000000000
--- carbon over silicon
kappa ratio 2.173; kappa*ell ratio 1.418
fixed-node error ratio 4.428
--- controlled changes
C, p stretched x1.1666 at fixed s: p/s 1.1346, kappa 2.2999 1/bohr, kappa*ell 3.6373
C, no repulsion: kappa 2.1358 1/bohr, error -0.0010 microhartree
C, p-only term 1.0 hartree, range 1.0 bohr: p/s 1.1394
  kappa 2.3735 1/bohr, kappa*ell 3.7521, inner share 0.951
  error 663.7 microhartree (unchanged ion 756.2)
Si, p-only term -0.5 hartree, range 1.5 bohr: p/s 1.0562
  kappa 1.0808 1/bohr, kappa*ell 2.3223, inner share 0.775
  error 112.4 microhartree (unchanged ion 170.8)
C compressed x2: kappa 4.2510 1/bohr, error 840.6 microhartree
C compressed x4: kappa 8.5216 1/bohr, error 886.6 microhartree
tests ok
```
